# Broken bonds in m-plane and a-plane cleavage of wurtzite GaN

## The problem

A GaN film grown along its c axis on silicon is pulled into tension on cooling and may crack. The cracks considered here stand upright, so that the crack plane contains the c axis. Two candidates are the m-plane {1-100} and the a-plane {11-20}. In the ideal wurtzite structure, which of them cuts fewer bonds per area, and by what factor? What does the answer imply for the film thickness at which cracking becomes possible?

**Conventions.** Let $a$ and $c$ be the hexagonal lattice constants. Take $z$ along the c axis, $x$ along the normal of an a-plane and $y$ along the normal of an m-plane. A bond is a nearest-neighbour Ga–N link, and each atom has four. A bond crossed by the cut is counted once, although it leaves a dangling bond on each side. $N$ is the number of bonds cut per area of the nominal plane.

**The structure seen along c.** The atoms stack in columns parallel to $z$. In the $xy$ plane the columns sit at

$$A:\ (0,0),\qquad B:\ (0,\,a/\sqrt3),$$

repeated by the lattice vectors $(a,0)$ and $(a/2,\ \sqrt3a/2)$. They form a honeycomb of side $a/\sqrt3$. In each height $c$ a column holds one Ga and one N atom. Of the four bonds of an atom, one runs along the column and the other three go to the three neighbouring columns, one to each.

Call the connection between two neighbouring columns a *link*. Per height $c$, a link contains two bonds: one from the Ga of the first column to an N of the second, and one from the N of the first to a Ga of the second. An upright plane between columns never cuts the bonds along $c$. If it crosses $n$ links per length in the $xy$ plane, then

$$N=\frac{2n}{c}. \tag{1}$$

## A tempting solution

Cut the crystal just above a layer of atoms and count the bonds that point upwards from that layer.

*m-plane.* Take the layer of B columns at $y=a/\sqrt3$, which has one column per length $a$. The column at $(0,a/\sqrt3)$ has neighbours at $(0,0)$, below it, and at $(\pm a/2,\ \sqrt3a/2)$, above it. Two links point up, so $n=2/a$ and

$$N_m\overset{?}{=}\frac{4}{ac}.$$

*a-plane.* Take the layer at $x=0$. Per length $\sqrt3a$ along $y$ it holds one A and one B column. Each has one link within the layer, one to the left and one to the right. Two links per length $\sqrt3a$ point to the right, so $n=2/(\sqrt3a)$ and

$$N_a=\frac{4}{\sqrt3\,ac}.$$

The ratio would be $N_m/N_a=\sqrt3\approx1.73$, and the a-plane would be much the easier one to cleave.

## Where it fails

Each count is correct for the cut it describes. The fault is the assumption that one m-plane cut is as good as another. The A columns lie at $y=0,\ \sqrt3a/2,\ \sqrt3a,\dots$ and the B columns lie higher by $a/\sqrt3$. The layers along $y$ are therefore separated alternately by

$$\frac{a}{\sqrt3}\qquad\text{and}\qquad \frac{\sqrt3a}{2}-\frac{a}{\sqrt3}=\frac{3a-2a}{2\sqrt3}=\frac{a}{2\sqrt3}.$$

One gap is twice as wide as the other. The tempting solution cut through the narrow gap, where each column is held by two slanting links. A crack is free to run through the wide gap instead.

The a-plane offers no such choice. Its layers lie at $x=0,\ a/2,\ a,\dots$, all gaps are $a/2$, and each column has one link to either side, so every gap gives the same count.

## The right solution

**Flat cuts.** In the wide gap, the A column at $(0,0)$ is joined to the B column directly above it by a single link. There is one such link per length $a$, so $n=1/a$. With equation (1),

$$N_m=\frac{2}{ac},\qquad N_a=\frac{4}{\sqrt3\,ac}, \tag{2}$$

and therefore

$$\frac{N_m}{N_a}=\frac{2}{ac}\cdot\frac{\sqrt3\,ac}{4}=\frac{\sqrt3}{2}\approx0.866. \tag{3}$$

The m-plane cuts fewer bonds, by about 13 % of the a-plane count. Both lattice constants cancel in the ratio. It rests on the bond network alone and survives a departure of $c/a$ from its ideal value.

**Could a rough cut do better?** Having been misled once by the choice of cut, we should ask whether a stepped surface with the same average orientation cuts fewer bonds still. A lower bound settles this.

The bonds between columns form puckered honeycomb sheets perpendicular to $c$, two sheets per height $c$. Within a sheet, follow the zigzag chain

$$(0,0)\to\left(\tfrac a2,-\tfrac{a}{2\sqrt3}\right)\to(a,0)\to\cdots$$

It runs along $x$, which is an a-plane normal. Parallel chains of this kind follow one another at a spacing $\sqrt3a/2$ along $y$, and no two of them share a bond.

Now consider an upright cut of length $L$ in the $xy$ plane whose average normal makes an angle $\varphi$ with $x$. Seen along the chains, its width is $L\cos\varphi$, so the number of chains passing through it in each sheet is

$$\frac{L\cos\varphi}{\sqrt3a/2}=\frac{2L\cos\varphi}{\sqrt3\,a}.$$

Each chain starts on one side of the cut and ends on the other, so at least one of its bonds must be broken, however rough the cut is. Two sheets per height $c$ give

$$N(\varphi)\ \ge\ \frac{4\cos\varphi}{\sqrt3\,ac}. \tag{4}$$

For the a-plane, $\varphi=0$ and the bound is $4/(\sqrt3ac)$. For the m-plane, $\varphi=30^\circ$ and the bound is $(4/\sqrt3ac)(\sqrt3/2)=2/(ac)$. The flat cuts of equation (2) reach both bounds, so they are the true minima.

**Planes in between.** The bound can also be reached for $0<\varphi<30^\circ$. Build the cut from long m-plane facets whose normals lie at $+30^\circ$ and $-30^\circ$ to $x$, with total lengths $L_+$ and $L_-$. For the facets to join into a surface of the required average orientation, their projections must add up to those of the cut:

$$(L_++L_-)\cos30^\circ=L\cos\varphi,\qquad (L_+-L_-)\sin30^\circ=L\sin\varphi.$$

Both lengths are non-negative as long as $\tan\varphi\le\tan30^\circ$. Each facet cuts $1/a$ links per length, so

$$n=\frac{L_++L_-}{aL}=\frac{\cos\varphi}{a\cos30^\circ}=\frac{2\cos\varphi}{\sqrt3\,a},$$

where the bonds at facet corners are neglected because the facets are long. By equation (1) this equals the bound (4). Among all upright planes, the m-plane therefore has the smallest minimal count and the a-plane the largest.

This also explains the factor. At $\varphi=0$ the two facet lengths are equal and their total is $L/\cos30^\circ$. An a-plane cut costs as many bonds as a zigzag of m-plane facets, whose true area is larger by $1/\cos30^\circ=2/\sqrt3$. In a pure bond count, an a-plane surface neither gains nor loses by breaking up into m-plane facets.

**The basal plane.** The restriction to upright planes matters. A cut perpendicular to $c$ can sever just the bonds along $c$, one per hexagonal cell of area $\sqrt3a^2/2$. For the numbers below this gives 11.28 bonds per nm², fewer than on the m-plane. Tension in the plane of a c-oriented film does not pull this plane open, however, and cutting it leaves one Ga face and one N face, which carry opposite charge.

## Numbers for a film on silicon

Take the rough value $a=0.32$ nm with the ideal ratio $c=\sqrt{8/3}\,a=0.5226$ nm. The m-plane cell has area $ac=0.1672$ nm² and the a-plane cell $\sqrt3ac=0.2896$ nm², so

$$N_m=\frac{2}{0.1672}=11.96\ \text{nm}^{-2},\qquad N_a=\frac{4}{0.2896}=13.81\ \text{nm}^{-2}.$$

The narrow m-plane gap would cost 23.92 nm⁻².

**From bonds to energy.** Assume that every cut bond costs the same energy $E_b$ and that the new surfaces do not relax. A rough cohesive energy of 9 eV per Ga–N pair, shared among four bonds, gives $E_b=2.25$ eV. The work of separation $W=NE_b$ is then

$$W_m=26.9\ \text{eV/nm}^2=4.3\ \text{J/m}^2,\qquad W_a=31.1\ \text{eV/nm}^2=5.0\ \text{J/m}^2.$$

Half of each belongs to either new surface.

**The driving force.** The bond count decides between the planes only if the film's stress drives both cracks equally. In a hexagonal film under equal biaxial strain it does. When the film is rotated about $c$, the components of its stiffness tensor, which has four indices, vary as $\cos m\theta$ and $\sin m\theta$ with $m\le4$. Sixfold symmetry allows only $m=0,6,12,\dots$, so only $m=0$ remains and the in-plane elastic response is isotropic. The substrate is taken to be isotropic about $c$ as well.

Let the in-plane strain be $\varepsilon$. The top surface is free, so the normal stress vanishes: $0=2C_{13}\varepsilon+C_{33}\varepsilon_z$, or $\varepsilon_z=-2C_{13}\varepsilon/C_{33}$. The film stress is

$$\sigma=(C_{11}+C_{12})\varepsilon+C_{13}\varepsilon_z=M\varepsilon,\qquad M=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}}.$$

With rough stiffnesses $C_{11}=390$, $C_{12}=140$, $C_{13}=100$ and $C_{33}=400$ GPa, $M=530-50=480$ GPa. GaN contracts more than silicon on cooling. A rough mismatch of $2.5\times10^{-6}$ per K over 1000 K gives $\varepsilon=0.25\,\%$ and $\sigma=1.2$ GPa, tensile.

A long crack lets the film contract at right angles to the crack line, while the strain along the line stays fixed. For this change $\Delta\varepsilon$, the free surface requires $\Delta\varepsilon_z=-C_{13}\Delta\varepsilon/C_{33}$, so

$$\Delta\sigma=C_{11}\Delta\varepsilon+C_{13}\Delta\varepsilon_z=E'\Delta\varepsilon,\qquad E'=C_{11}-\frac{C_{13}^2}{C_{33}}=390-25=365\ \text{GPa}.$$

Unloading from $\sigma$ to zero releases $\sigma^2/(2E')$ per volume. The stress along the crack line changes too, but it does no work because the strain in that direction is fixed.

**Critical thickness.** In a film of thickness $h$, suppose the crack fully relaxes a strip of total width $wh$, with $w=4$ as a rough value. Per length of crack, the energy released is that of a cross-section $wh\cdot h$, and the energy spent is $Wh$. Setting them equal,

$$\frac{\sigma^2}{2E'}\,wh^2=Wh\quad\Rightarrow\quad h_c=\frac{2WE'}{w\sigma^2}. \tag{5}$$

For the m-plane,

$$h_c=\frac{2\,(4.31\ \text{J/m}^2)(365\times10^9\ \text{Pa})}{4\,(1.2\times10^9\ \text{Pa})^2}=5.5\times10^{-7}\ \text{m}=0.55\ \mu\text{m},$$

and for the a-plane it is 0.63 µm. With $\sigma$, $E'$ and $w$ held equal, the ratio is again $\sqrt3/2$. The absolute values are estimates only. The choice $w=4$ suits an isotropic film on a substrate of equal stiffness. Silicon is softer than GaN, which raises $w$ and lowers $h_c$: with the stiffnesses above on Si(111), plane-strain elasticity gives $w\approx5.7$ for both crack orientations, so $h_c$ falls by about 30 %, to roughly 0.38 and 0.44 µm, with the ratio unchanged. The mismatch enters squared, so a value of $2.0\times10^{-6}$ per K instead of $2.5\times10^{-6}$ would raise $h_c$ by a factor of about 1.6. Within the model, a crack of this kind cannot pay for its surfaces below $h_c$. Above it, cracking is possible in energy but still needs a flaw from which to start.

## How far the energy argument can be trusted

Equation (3) is a statement about geometry. The step to energies is weaker, and the margin of 13 % is small enough for neglected effects to matter.

**Unequal stress.** Since $h_c\propto W/\sigma^2$, the a-plane crack becomes the easier one once $\sigma_a^2/\sigma_m^2>W_a/W_m=2/\sqrt3$, where each stress acts normal to its own plane. This requires $\sigma_a/\sigma_m>1.075$. An excess of 7.5 % in the stress along $x$ over that along $y$, for instance from a substrate that contracts unequally in different directions, reverses the order of the a-plane with normal $x$ and the m-plane with normal $y$. It does not yet make the a-plane the easiest of all. Two other m-planes have normals at $30^\circ$ to $x$ and feel the normal stress $\tfrac34\sigma_a+\tfrac14\sigma_m\approx1.06\,\sigma_m$, so they still crack at a smaller thickness than the a-plane.

**Relaxation.** If the m-plane surfaces did not relax, a relaxation lowering $W_a$ by 13.4 % would remove the difference. In reality both surfaces relax, and only the difference between them counts.

**Ionic forces.** Ga–N bonds are partly ionic, and Coulomb forces reach beyond nearest neighbours. The opposite extreme to the bond model is a crystal of rigid ions with charges $\pm q$, held apart by a nearest-neighbour repulsion $B/r^p$. With $k=q^2/(4\pi\varepsilon_0)$ and Madelung constant $\alpha$, the energy per ion pair at bond length $r$ is

$$E(r)=-\frac{\alpha k}{r}+\frac{4B}{r^p}.$$

We hold the ions at the ideal wurtzite geometry and balance the forces only against a uniform scaling of the crystal. The model is not in equilibrium with respect to $c/a$ or the length of the bond along $c$, and if these were released it would distort far from wurtzite. The condition $dE/dr=0$ gives $\alpha k/r^2=4pB/r^{p+1}$. The repulsive energy per bond is therefore

$$\frac{B}{r^p}=\frac{\alpha k}{4pr}.$$

Cutting the crystal costs the Coulomb attraction between the two halves but recovers this repulsion for each cut bond:

$$W=W_C-N\,\frac{\alpha k}{4pr}.$$

Both terms are proportional to $q^2$, so the ratio between the planes does not depend on the charge.

In units of $k/a^3$, the Coulomb parts for the two flat cuts are 0.2748 (m) and 0.2826 (a), with a ratio of 0.97. With $\alpha=1.641$ and the rough exponent $p=8$, the totals are 0.1722 (m) and 0.1641 (a), with a ratio of 1.05. The order is reversed. The margin depends on the exponent: the ratio is 1.19 for $p=5$ and 1.01 for $p=12$, and it falls below one for $p$ above about 16. The Coulomb parts are nearly equal, while the a-plane, having more cut bonds, recovers more repulsion. At equal Coulomb cost, the cut through more bonds is the cheaper one in this model.

The two unrelaxed models thus put $W_m/W_a$ at 0.87 and, for $p=8$, 1.05, on either side of one. Counting bonds does not by itself prove that m-plane cleavage costs less energy in a crystal as ionic as GaN.

**Smaller effects.** The thermal energy $k_BT$ at 300 K is about 1 % of $E_b$. The in-plane strain changes the bond densities by 0.25 % through the longer $a$, and the accompanying contraction $\varepsilon_z=-\varepsilon/2$ along c takes back half of this. Both act equally on the two planes, so the ratio of the densities is unaffected.

**The real case.** The parameters are rough values for GaN on silicon and give the order of magnitude of $h_c$, not a precise limit. In practice, the mirror facets of c-plane GaN laser diodes are commonly made by cleaving along m-planes, which agrees with the bond count but does not show that the count is the reason. Real films on silicon are usually grown on buffer layers that build in compression at the growth temperature. This offsets part of the thermal tension, and by equation (5) halving the remaining stress raises $h_c$ fourfold. The half-micrometre found here thus applies to a film that is free of stress at growth and carries the full thermal mismatch on cooling; it is not a general thickness limit for GaN on silicon.

The main values, for $w=4$ and $p=8$, are in the numerical output below.

## Computed results

```
lattice constant a (rough input): 0.320 nm
ideal lattice constant c: 0.5226 nm
bond length: 0.1960 nm
m-plane wide gap: 0.1848 nm
m-plane narrow gap: 0.0924 nm
a-plane gap: 0.1600 nm
m-plane surface cell a*c: 0.1672 nm2
a-plane surface cell sqrt(3)*a*c: 0.2896 nm2
bonds cut per m cell, wide gap: 2
bonds cut per m cell, narrow gap: 4
bonds cut per a cell: 4
bond density m-plane, wide gap: 11.96 per nm2
bond density m-plane, narrow gap: 23.92 per nm2
bond density a-plane: 13.81 per nm2
bond density basal plane: 11.28 per nm2
ratio m/a of bond densities: 0.8660
m-facet zigzag along a-plane: 13.81 per nm2
cohesive energy (rough input): 9.0 eV per pair
energy per bond: 2.25 eV
work of separation m-plane: 26.91 eV/nm2
work of separation a-plane: 31.07 eV/nm2
work of separation m-plane: 4.31 J/m2
work of separation a-plane: 4.98 J/m2
energy per new surface, m-plane: 2.16 J/m2
energy per new surface, a-plane: 2.49 J/m2
C11, C12, C13, C33, C44 (rough): 390, 140, 100, 400, 100 GPa
expansion mismatch (rough input): 2.5e-06 per K
cooling interval (rough input): 1000 K
thermal strain: 0.250 percent
biaxial modulus M: 480 GPa
strip modulus E': 365 GPa
film stress: 1.200 GPa
relaxed strip width (rough input): 4 film thicknesses
critical thickness m-plane crack: 546 nm
critical thickness a-plane crack: 631 nm
ratio m/a of critical thicknesses: 0.8660
Madelung constant, bond length as unit: 1.6413
Coulomb work m-plane: 0.2748 q^2/(4 pi eps0 a^3)
Coulomb work a-plane: 0.2826 q^2/(4 pi eps0 a^3)
ratio m/a, Coulomb part alone: 0.9724
Born repulsion exponent (rough input): 8
rigid-ion work m-plane: 0.1722 q^2/(4 pi eps0 a^3)
rigid-ion work a-plane: 0.1641 q^2/(4 pi eps0 a^3)
ratio m/a, rigid-ion crystal: 1.0492
a-plane relaxation cancelling the gap (m unrelaxed): 13.4 percent
stress ratio a/m that reverses preference: 1.0746
thermal energy at 300 K over bond energy: 1.15 percent
bond-density change from in-plane strain: 0.25 percent
```
